# The Zero-Energy End State of a Dimerized Dangling-Bond Chain: test program

```python
"""
Result under test: a half-infinite chain A1-B1-A2-B2-... with hopping t1 inside
a cell and t2 between cells, |t1| < |t2|, has one bound state. Its energy equals
the site energy (zero), it lives on A, and a[n+1] = -(t1/t2) a[n].
Symbols: r = |t1/t2|, c = cell length, U = repulsion of two electrons on a site.
Energies are in eV and lengths in angstrom. Hoppings are matrix elements of H.
Long finite chains stand for the half-infinite one; their far end is decoupled
to rounding accuracy. Silicon inputs are rough typical values.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const

t1, t2 = 0.04, 0.10
lattice_constant = 5.43
spacing = lattice_constant / np.sqrt(2)
long_gap, short_gap = 2 * spacing, spacing
cell = long_gap + short_gap
r = abs(t1 / t2)
cells = 60


def bond_list(first, second, sites):
    return np.array([first if i % 2 == 0 else second for i in range(sites - 1)])


def chain(bonds):
    return np.diag(bonds, 1) + np.diag(bonds, -1)


def end_state(h):
    """Energy and A amplitudes of the near-zero state, normalized on A."""
    energy, vec = np.linalg.eigh(h)
    pair = np.argsort(abs(energy))[:2]
    best = max(pair, key=lambda k: np.sum(vec[::2, k] ** 2))
    a = vec[::2, best]
    a = a / np.linalg.norm(a)
    return energy[best], a * np.sign(a[0])


def left_level(h):
    """Energy of the eigenstate with the largest weight on the first site."""
    energy, vec = np.linalg.eigh(h)
    return energy[np.argmax(vec[0] ** 2)]


H = chain(bond_list(t1, t2, 2 * cells))
H_swapped = chain(bond_list(t2, t1, 2 * cells))

# Energy, ratio, normalization and sign of the end state
E_end, amp = end_state(H)
assert abs(E_end) < 1e-12
assert np.allclose(amp[1:7] / amp[:6], -t1 / t2, atol=1e-9)
assert abs(amp[0] ** 2 - (1 - r**2)) < 1e-10
_, amp_sign = end_state(chain(bond_list(-t1, t2, 2 * cells)))
assert np.allclose(amp_sign[1:7] / amp_sign[:6], t1 / t2, atol=1e-9)

# Bulk bands from a closed ring, against the Bloch formula
ring = H.copy()
ring[0, -1] = ring[-1, 0] = t2
k = 2 * np.pi * np.arange(cells) / cells
bloch = np.sqrt(t1**2 + t2**2 + 2 * t1 * t2 * np.cos(k))
ring_levels = np.linalg.eigvalsh(ring)
assert np.allclose(ring_levels, np.sort(np.r_[-bloch, bloch]), atol=1e-11)
half_gap = np.min(abs(ring_levels))
outer_edge = np.max(ring_levels)
assert abs(half_gap - abs(t2 - t1)) < 1e-11

# One gap state per end, and none when the strong bond comes first
gap_count = np.sum(abs(np.linalg.eigvalsh(H)) < half_gap - 1e-9)
swapped_count = np.sum(abs(np.linalg.eigvalsh(H_swapped)) < half_gap - 1e-9)
assert gap_count == 2 and swapped_count == 0


def zero_weight(h):
    """Weight of a zero-energy pole in the end-site Green function."""
    eta = 1e-6
    source = np.zeros(len(h), dtype=complex)
    source[0] = 1
    return (1j * eta * np.linalg.solve(1j * eta * np.eye(len(h)) - h, source)[0]).real


pole_weight = zero_weight(H)
assert abs(pole_weight - (1 - r**2)) < 1e-7
assert abs(zero_weight(H_swapped)) < 1e-7

# Decay length from the slope of the computed amplitudes
positions = np.array([(i // 2) * cell + (i % 2) * long_gap for i in range(2 * cells)])
slope = np.polyfit(positions[::2][:8], np.log(abs(amp[:8])), 1)[0]
decay_length = -1 / slope
assert abs(decay_length - cell / np.log(1 / r)) < 1e-6

# Splitting of the two end states in a short chain
short_cells = 8
split_level = np.min(abs(np.linalg.eigvalsh(chain(bond_list(t1, t2, 2 * short_cells)))))
split_formula = t2 * (1 - r**2) * r**short_cells
assert abs(split_level / split_formula - 1) < 1e-4

# Unequal bonds keep the zero level and give local ratios
rng = np.random.default_rng(4)
random_bonds = bond_list(t1, t2, 2 * cells) * rng.uniform(0.8, 1.2, 2 * cells - 1)
E_random, amp_random = end_state(chain(random_bonds))
assert abs(E_random) < 1e-12
assert np.allclose(amp_random[1:6] / amp_random[:5],
                   -random_bonds[0:10:2] / random_bonds[1:10:2], atol=1e-9)

# Opposite site offsets on A and B, as caused by buckling
offset = 0.10
energy_b, vec_b = np.linalg.eigh(H + np.diag(offset * (-1.0) ** np.arange(2 * cells)))
index_b = np.argmax(vec_b[0] ** 2)
buckled_level = energy_b[index_b]
assert abs(buckled_level - offset) < 1e-10
assert np.allclose(abs(vec_b[::2, index_b][:6]), abs(amp[:6]), atol=1e-8)


def hopping_at(distance):
    """Exponential law through the two chosen hoppings."""
    return t2 * (t1 / t2) ** ((distance - short_gap) / (long_gap - short_gap))


# Hopping within each sublattice shifts the level
t_same = hopping_at(cell)
same = np.diag(np.full(2 * cells - 2, t_same), 2)
same = same + same.T
same_first_order = -2 * t_same * t1 / t2
same_full = left_level(H + same)
assert abs(left_level(H + 1e-3 * same) / 1e-3 / same_first_order - 1) < 0.01

# Third-neighbour hopping keeps the zero level but changes the ratios
t_ab = hopping_at(2 * long_gap + short_gap)
t_ba = hopping_at(2 * short_gap + long_gap)
third = np.diag([t_ab if i % 2 == 0 else t_ba for i in range(2 * cells - 3)], 3)
E_third, amp_third = end_state(H + third + third.T)
roots = np.roots([t_ba, t2, t1, t_ab])
inside = sorted(roots[abs(roots) < 1], key=abs)
assert len(inside) == 2 and abs(E_third) < 1e-12
first_ratio = amp_third[1] / amp_third[0]
tail_ratio = amp_third[9] / amp_third[8]
assert abs(first_ratio - sum(inside)) < 1e-8
assert abs(tail_ratio - inside[1]) < 1e-3

# A single negative charge on the chain axis, outside the end
charge_distance, permittivity = 50.0, 6.5
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10
potential = coulomb / (permittivity * (charge_distance + positions))
charge_level = left_level(H + np.diag(potential))
charge_first_order = np.sum(amp**2 * potential[::2])
assert abs(charge_level - charge_first_order) < 0.002

# Electron repulsion: first-order cost, then a six-site Hubbard chain
U = 0.5
pair_cost = U * np.sum(amp**4)
assert abs(pair_cost - U * (1 - r**2) / (1 + r**2)) < 1e-10
small_sites = 6
small_bonds = bond_list(t1, t2, small_sites)


def spin_sector(number):
    states = list(combinations(range(small_sites), number))
    occ = np.array([[int(i in s) for i in range(small_sites)] for s in states])
    lookup = {tuple(o): i for i, o in enumerate(occ)}
    h = np.zeros((len(occ), len(occ)))
    for column, o in enumerate(occ):
        for i, hop in enumerate(small_bonds):
            if o[i] != o[i + 1]:
                new = o.copy()
                new[i], new[i + 1] = o[i + 1], o[i]
                h[lookup[tuple(new)], column] += hop
    return occ, h


def hubbard_ground(n_up, n_down, repulsion):
    """Ground energy and site values of the spin component Sz."""
    occ_u, h_u = spin_sector(n_up)
    occ_d, h_d = spin_sector(n_down)
    h = np.kron(h_u, np.eye(len(h_d))) + np.kron(np.eye(len(h_u)), h_d)
    h += np.diag(repulsion * (occ_u @ occ_d.T).ravel())
    energy, vec = np.linalg.eigh(h)
    prob = vec[:, 0].reshape(len(occ_u), len(occ_d)) ** 2
    return energy[0], (prob.sum(1) @ occ_u - prob.sum(0) @ occ_d) / 2


def charge_gap(repulsion):
    return (hubbard_ground(4, 3, repulsion)[0] + hubbard_ground(3, 2, repulsion)[0]
            - 2 * hubbard_ground(3, 3, repulsion)[0])


free_gap = charge_gap(0.0)
one_electron_gap = 2 * np.min(abs(np.linalg.eigvalsh(chain(small_bonds))))
assert abs(free_gap - one_electron_gap) < 1e-10
hubbard_gap = charge_gap(U)
E_triplet, spin_sites = hubbard_ground(4, 2, U)
spin_gap = E_triplet - hubbard_ground(3, 3, U)[0]
assert hubbard_gap > 2 * half_gap
assert 0 < spin_gap < hubbard_gap / 10
assert spin_sites[0] > 0.4

# Temperature, host band edge and evenly spread interface defects
temperature = 300.0
kT = const.k * temperature / const.e
edge_occupation = 1 / (np.exp(half_gap / kT) + 1)
level_above_valence = 0.3
valence_margin = level_above_valence - outer_edge
assert valence_margin > 0
defect_density = 1e12
defect_distance = 1e8 / np.sqrt(defect_density)
random_hopping = hopping_at(defect_distance)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Input weak hopping t1", t1, "eV")
show("Input strong hopping t2", t2, "eV")
show("Input Si lattice constant", lattice_constant, "angstrom")
show("Surface spacing, strong bond", short_gap, "angstrom")
show("Weak-bond distance", long_gap, "angstrom")
show("Cell length c", cell, "angstrom")
show("Cells in long test chain", cells)
print(f"End-state |energy| below 1e-12 eV: {abs(E_end) < 1e-12}")
show("Amplitude ratio per cell", amp[1] / amp[0])
show("Probability ratio per cell", (amp[1] / amp[0]) ** 2)
for n in range(4):
    print(f"Cell {n+1}: amplitude {amp[n]:.5f}, probability {amp[n]**2:.5f}")
show("Green-function weight on first site", pole_weight)
show("Amplitude decay length", decay_length, "angstrom")
show("Amplitude decay length, converted", decay_length / 10, "nm")
show("Inner band edge", half_gap, "eV")
show("Full bulk gap", 2 * half_gap, "eV")
show("Outer band edge", outer_edge, "eV")
show("Gap states, weak bond first, both ends", gap_count)
show("Gap states, strong bond first", swapped_count)
show("Cells in short chain", short_cells)
show("Short-chain level |E|, diagonalized", split_level, "eV")
show("Short-chain level |E|, formula", split_formula, "eV")
show("Input buckling offset m", offset, "eV")
show("End level with buckling", buckled_level, "eV")
show("Same-sublattice hopping", t_same, "eV")
show("Its level shift, first order", same_first_order, "eV")
show("Its level shift, diagonalized", same_full, "eV")
show("Third-neighbour hopping A(n)-B(n+1)", t_ab, "eV")
show("Third-neighbour hopping B(n)-A(n+2)", t_ba, "eV")
show("First amplitude ratio with these", first_ratio)
show("Tail amplitude ratio with these", tail_ratio)
show("Input charge distance from end", charge_distance, "angstrom")
show("Input effective relative permittivity", permittivity)
show("End level near charge, diagonalized", charge_level, "eV")
show("End level near charge, first order", charge_first_order, "eV")
show("Input site repulsion U", U, "eV")
show("First-order cost of second electron", pair_cost, "eV")
show("Hubbard chain sites", small_sites)
show("Charge gap at U=0", free_gap, "eV")
show("Charge gap at input U", hubbard_gap, "eV")
show("Lowest Sz=1 minus Sz=0 energy", spin_gap, "eV")
show("First-site Sz in Sz=1 state", spin_sites[0], "hbar")
show("Input temperature", temperature, "K")
show("Thermal energy kT", kT, "eV")
show("Upper-edge occupation, mu=0, U=0", edge_occupation)
show("Input level above Si valence edge", level_above_valence, "eV")
show("Lower chain band above valence edge", valence_margin, "eV")
show("Input interface defect density", defect_density, "cm^-2")
show("Spacing of evenly spread defects", defect_distance, "angstrom")
show("Extrapolated hopping at that distance", random_hopping, "eV", 2)
print("all good")
```

Printed output:

```
Input weak hopping t1: 0.04 eV
Input strong hopping t2: 0.1 eV
Input Si lattice constant: 5.43 angstrom
Surface spacing, strong bond: 3.84 angstrom
Weak-bond distance: 7.679 angstrom
Cell length c: 11.52 angstrom
Cells in long test chain: 60
End-state |energy| below 1e-12 eV: True
Amplitude ratio per cell: -0.4
Probability ratio per cell: 0.16
Cell 1: amplitude 0.91652, probability 0.84000
Cell 2: amplitude -0.36661, probability 0.13440
Cell 3: amplitude 0.14664, probability 0.02150
Cell 4: amplitude -0.05866, probability 0.00344
Green-function weight on first site: 0.84
Amplitude decay length: 12.57 angstrom
Amplitude decay length, converted: 1.257 nm
Inner band edge: 0.06 eV
Full bulk gap: 0.12 eV
Outer band edge: 0.14 eV
Gap states, weak bond first, both ends: 2
Gap states, strong bond first: 0
Cells in short chain: 8
Short-chain level |E|, diagonalized: 5.505e-05 eV
Short-chain level |E|, formula: 5.505e-05 eV
Input buckling offset m: 0.1 eV
End level with buckling: 0.1 eV
Same-sublattice hopping: 0.016 eV
Its level shift, first order: -0.0128 eV
Its level shift, diagonalized: -0.0128 eV
Third-neighbour hopping A(n)-B(n+1): 0.00256 eV
Third-neighbour hopping B(n)-A(n+2): 0.0064 eV
First amplitude ratio with these: -0.409
Tail amplitude ratio with these: -0.3292
Input charge distance from end: 50 angstrom
Input effective relative permittivity: 6.5
End level near charge, diagonalized: 0.0428 eV
End level near charge, first order: 0.04281 eV
Input site repulsion U: 0.5 eV
First-order cost of second electron: 0.3621 eV
Hubbard chain sites: 6
Charge gap at U=0: 0.01086 eV
Charge gap at input U: 0.3643 eV
Lowest Sz=1 minus Sz=0 energy: 0.0001262 eV
First-site Sz in Sz=1 state: 0.4922 hbar
Input temperature: 300 K
Thermal energy kT: 0.02585 eV
Upper-edge occupation, mu=0, U=0: 0.08941
Input level above Si valence edge: 0.3 eV
Lower chain band above valence edge: 0.16 eV
Input interface defect density: 1e+12 cm^-2
Spacing of evenly spread defects: 100 angstrom
Extrapolated hopping at that distance: 1.1e-11 eV
all good
```
